# Flexocoupling and long-wavelength stability in a one-dimensional Landau model: a program that tests the result

```python
# Result under test: for the energy density
#   F = a/2 P^2 + g/2 P'^2 + c/2 e^2 + h/2 e'^2 + f/2 (P e' - e P')
# the k^2 stiffness of long waves at a = 0 is positive only if f^2 < g c.
# P: transverse polarization, e: shear strain, a: inverse susceptibility,
# g: polarization-gradient coefficient, c: elastic stiffness,
# h: strain-gradient stiffness, f: flexocoupling (volts).
# Onset of a modulated state for f^2 > g c: a* = (|f| - sqrt(g c))^2 / h.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.linalg import eigh, block_diag
from scipy.optimize import minimize_scalar

NM = 1e-9
P_UNIT = 10.0      # C/m^2, scaling of P that keeps matrices of order one
E_UNIT = 1e11      # J/m^3, scaling of energy density


def derivative_matrix(length_nm, n):
    """Fourier differentiation on n (odd) periodic points, in 1/nm."""
    j = np.arange(n)
    diff = j[:, None] - j[None, :]
    safe = np.where(diff == 0, 1, diff)
    d = (np.pi / length_nm) * (-1.0) ** diff / np.sin(np.pi * safe / n)
    d[diff == 0] = 0.0
    return d


def hessian(a, g, c, h, f, length_nm, n):
    """Second derivative of the energy in the scaled variables (P, e)."""
    d = derivative_matrix(length_nm, n)
    one = np.eye(n)
    pp = (a * one + g / NM**2 * d.T @ d) * P_UNIT**2 / E_UNIT
    ee = (c * one + h / NM**2 * d.T @ d) / E_UNIT
    pe = 0.5 * f / NM * (d - d.T) * P_UNIT / E_UNIT
    return np.block([[pp, pe], [pe.T, ee]])


def unstable(*args):
    return np.linalg.eigvalsh(hessian(*args))[0] < -1e-12


def bisect(condition, low, high, steps=50):
    """Point where condition turns from False (low) to True (high)."""
    for _ in range(steps):
        mid = 0.5 * (low + high)
        if condition(mid):
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


# Symbolic check: the two forms of the coupling differ by a total derivative,
# and the square can be completed.
x, fs, gs, cs = sp.symbols("x f g c", positive=True)
Ps, es = sp.Function("P")(x), sp.Function("e")(x)
lifshitz = fs / 2 * (Ps * es.diff(x) - es * Ps.diff(x))
assert sp.simplify(lifshitz + fs * es * Ps.diff(x)
                   - sp.diff(fs * Ps * es / 2, x)) == 0
original = gs / 2 * Ps.diff(x)**2 + cs / 2 * es**2 - fs * es * Ps.diff(x)
squared = (cs / 2 * (es - fs * Ps.diff(x) / cs)**2
           + (gs - fs**2 / cs) / 2 * Ps.diff(x)**2)
assert sp.simplify(sp.expand(original - squared)) == 0

# Example parameters (round, rough perovskite-oxide regime)
g, c, h = 1e-10, 1e11, 2e-8
f_weak, f_strong = 2.0, 3.5
curie = 1e5
a_per_kelvin = 1 / (epsilon_0 * curie)
f_crit = np.sqrt(g * c)


# Threshold found from eigenvalues in finite boxes, then extrapolated
def box_threshold(gv, cv, length_nm):
    return bisect(lambda f: unstable(0.0, gv, cv, h, f, length_nm, 21), 0, 20)


box_lengths = [25.0, 50.0, 100.0, 200.0]
box_f = [box_threshold(g, c, L) for L in box_lengths]
for L, value in zip(box_lengths, box_f):
    predicted = np.sqrt(g * (c + h * (2 * np.pi / (L * NM))**2))
    assert abs(value / predicted - 1) < 1e-6
extrapolated = []
for gv, cv in [(g, c), (3e-11, 6e10), (2e-10, 1.5e11)]:
    limit = (4 * box_threshold(gv, cv, 200.0)
             - box_threshold(gv, cv, 100.0)) / 3
    assert abs(limit / np.sqrt(gv * cv) - 1) < 1e-6
    extrapolated.append(limit)

# Marginal coupling: neutral at every k without h, only uniform P with h
n_marg = 21
eig_no_h = np.linalg.eigvalsh(hessian(0, g, c, 0, f_crit, 20.0, n_marg))
eig_h = np.linalg.eigvalsh(hessian(0, g, c, h, f_crit, 20.0, n_marg))
zeros_no_h = int(np.sum(abs(eig_no_h) < 1e-10))
zeros_h = int(np.sum(abs(eig_h) < 1e-10))
assert zeros_no_h == n_marg and zeros_h == 1 and eig_h[0] > -1e-10


# Strain relaxed numerically for a given cosine polarization
def relax_strain(f, length_nm, n, amplitude):
    H = hessian(0.0, g, c, h, f, length_nm, n)
    p = amplitude / P_UNIT * np.cos(2 * np.pi * np.arange(n) / n)
    e = -np.linalg.solve(H[n:, n:], H[n:, :n] @ p)
    energy = 0.5 * p @ H[:n, :n] @ p + 0.5 * p @ H[:n, n:] @ e
    slope = derivative_matrix(length_nm, n) @ p
    stiffness = 2 * energy / (slope @ slope) * E_UNIT * NM**2 / P_UNIT**2
    return e, slope * P_UNIT / NM, stiffness


g_relaxed = {}
for f in (f_weak, f_strong):
    e, slope, g_relaxed[f] = relax_strain(f, 200.0, 21, 0.01)
    # tolerances cover the relative k^2 h/c correction of a 200 nm wave
    assert abs(g_relaxed[f] - (g - f**2 / c)) < 5e-4 * g
    assert np.max(abs(e - f * slope / c)) < 5e-4 * np.max(abs(e))

# Without h: longest unstable wave at small positive a
edge_nm = {}
for kelvin in (1.0, 0.01):
    a = kelvin * a_per_kelvin
    edge_nm[kelvin] = bisect(
        lambda L: not unstable(a, g, c, 0.0, f_strong, L, 3), 1.0, 5000.0)
    predicted = 2 * np.pi * np.sqrt((f_strong**2 / c - g) / a) / NM
    assert abs(edge_nm[kelvin] / predicted - 1) < 1e-5


# With h: onset of the modulated state, searched over the period
def onset_a(length_nm):
    return bisect(lambda a: not unstable(a, g, c, h, f_strong, length_nm, 3),
                  0.0, 1e9)


periods = np.linspace(4.0, 40.0, 73)
best = periods[np.argmax([onset_a(L) for L in periods])]
search = minimize_scalar(lambda L: -onset_a(L) / 1e6, method="bounded",
                         bounds=(best - 0.5, best + 0.5),
                         options={"xatol": 1e-6})
period_nm, a_onset = search.x, -search.fun * 1e6
k_star = np.sqrt((f_strong * np.sqrt(c / g) - c) / h)
assert abs(a_onset / ((f_strong - f_crit)**2 / h) - 1) < 1e-5
assert abs(period_nm * NM * k_star / (2 * np.pi) - 1) < 1e-3
onset_kelvin = a_onset / a_per_kelvin

# Strain that accompanies 1 uC/cm^2 = 0.01 C/m^2 at the onset period
e_onset = relax_strain(f_strong, period_nm, 3, 0.01)[0]
strain_amplitude = np.sqrt(2 * np.mean(e_onset**2))
strain_formula = f_strong * k_star * 0.01 / (c + h * k_star**2)
assert abs(strain_amplitude / strain_formula - 1) < 1e-3

# Dynamics in (P, displacement): same number of unstable modes
n_dyn, L_dyn = 31, 60.0
to_strain = block_diag(np.eye(n_dyn), derivative_matrix(L_dyn, n_dyn))
mass = np.kron(np.array([[0.5, 0.3], [0.3, 1.0]]), np.eye(n_dyn))
counts = {}
for f in (f_weak, f_strong):
    H = hessian(0.0, g, c, h, f, L_dyn, n_dyn)
    static = int(np.sum(np.linalg.eigvalsh(H) < -1e-9))
    omega2 = eigh(to_strain.T @ H @ to_strain, mass, eigvals_only=True)
    counts[f] = (static, int(np.sum(omega2 < -1e-9)))
    assert counts[f][0] == counts[f][1]
assert counts[f_weak][0] == 0 and counts[f_strong][0] > 0

# Sizes of neglected effects, all rough
cell = 0.4 * NM
k_grid = np.linspace(0, 3e9, 300001)
extra_w = g * cell**2                     # energy w/2 P''^2
stiff = (g * k_grid**2 + extra_w * k_grid**4
         - f_strong**2 * k_grid**2 / (c + h * k_grid**2))
onset_w_kelvin = -stiff.min() / a_per_kelvin

b_abs, gamma = 5e8, 5e9                   # -|b|/4 P^4 + gamma/6 P^6
p_grid = np.linspace(0, 1, 200001)
a_first = np.max(b_abs / 2 * p_grid**2 - gamma / 3 * p_grid**4)
assert abs(a_first / (3 * b_abs**2 / (16 * gamma)) - 1) < 1e-6
first_kelvin = a_first / a_per_kelvin

q_strict, normal_strain = 1e10, 1e-4      # energy -q e_n P^2
strain_kelvin = 2 * q_strict * normal_strain / a_per_kelvin

temperature = 300.0
p2_fluct = k_boltzmann * temperature * k_star / (2 * np.pi**2 * g)
R = 40                                    # explicit sum over box modes
m = np.arange(-R, R + 1)
n2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
inside = (n2 > 0) & (n2 <= R * R)
box = 2 * np.pi * R / k_star
p2_sum = (k_boltzmann * temperature / (g * (2 * np.pi / box)**2)
          * np.sum(1.0 / n2[inside]) / box**3)
assert abs(p2_sum / p2_fluct - 1) < 0.03  # omitted uniform mode: about 2 %
fluct_kelvin = 3 * b_abs * p2_fluct / a_per_kelvin

eps_background = 7.0
a_depol = 1 / (epsilon_0 * eps_background)
f_longitudinal = f_crit + np.sqrt(a_depol * h)

print(f"elastic stiffness c = {c/1e9:.0f} GPa")
print(f"gradient coefficient g = {g:.2e} J m^3/C^2")
print(f"strain-gradient stiffness h = {h*1e9:.0f} nN")
print(f"Curie constant = {curie:.1e} K")
print(f"da/dT = {a_per_kelvin:.4e} J m/(C^2 K)")
print(f"critical flexocoupling sqrt(gc) = {f_crit:.4f} V")
for L, value in zip(box_lengths, box_f):
    print(f"eigenvalue threshold, box {L:.0f} nm = {value:.5f} V")
print(f"eigenvalue threshold, infinite box = {extrapolated[0]:.5f} V")
print(f"second parameter set, infinite box = {extrapolated[1]:.5f} V")
print(f"third parameter set, infinite box = {extrapolated[2]:.5f} V")
print(f"marginal zero modes of {2*n_marg}, h = 0: {zeros_no_h}")
print(f"marginal zero modes of {2*n_marg}, h > 0: {zeros_h}")
for f in (f_weak, f_strong):
    print(f"f = {f:.1f} V: g - f^2/c = {g - f**2/c:.4e} J m^3/C^2")
    print(f"  relaxed 200 nm wave gives {g_relaxed[f]:.4e} J m^3/C^2")
    print(f"  unstable modes static, dynamic = {counts[f][0]}, {counts[f][1]}")
print("Results for f = 3.5 V:")
for kelvin, edge in edge_nm.items():
    print(f"h = 0, T-T0 = {kelvin:g} K: longest unstable wave {edge:.1f} nm")
print(f"onset inverse susceptibility a* = {a_onset:.4e} J m/C^2")
print(f"onset temperature above T0 = {onset_kelvin:.2f} K")
print(f"modulation wavenumber k* = {k_star*NM:.4f} 1/nm")
print(f"modulation period = {period_nm:.2f} nm")
print(f"strain amplitude for 1 uC/cm^2 = {strain_amplitude:.3e}")
print("Neglected effects, rough inputs:")
print(f"cell length = {cell/NM:.1f} nm, w = g*cell^2 = {extra_w:.2e} J m^5/C^2")
print(f"onset above T0 with w/2 P''^2 = {onset_w_kelvin:.2f} K")
print(f"|b| = {b_abs:.1e} J m^5/C^4, gamma = {gamma:.1e} J m^9/C^6")
print(f"first-order transition to uniform P above T0 = {first_kelvin:.2f} K")
print(f"electrostriction q = {q_strict:.1e} J m/C^2, strain {normal_strain:.0e}")
print(f"shift by that normal strain = {strain_kelvin:.2f} K")
print(f"temperature of fluctuation estimate = {temperature:.0f} K")
print(f"fluctuation shift, modes below k*, f and bound charge left out = {fluct_kelvin:.2f} K")
print(f"background permittivity = {eps_background:.0f} (relative)")
print(f"longitudinal depolarizing stiffness = {a_depol:.3e} J m/C^2")
print(f"longitudinal threshold at a = 0 = {f_longitudinal:.1f} V")
print("finished without a failed check")
```

Printed output:

```
elastic stiffness c = 100 GPa
gradient coefficient g = 1.00e-10 J m^3/C^2
strain-gradient stiffness h = 20 nN
Curie constant = 1.0e+05 K
da/dT = 1.1294e+06 J m/(C^2 K)
critical flexocoupling sqrt(gc) = 3.1623 V
eigenvalue threshold, box 25 nm = 3.18219 V
eigenvalue threshold, box 50 nm = 3.16727 V
eigenvalue threshold, box 100 nm = 3.16353 V
eigenvalue threshold, box 200 nm = 3.16259 V
eigenvalue threshold, infinite box = 3.16228 V
second parameter set, infinite box = 1.34164 V
third parameter set, infinite box = 5.47723 V
marginal zero modes of 42, h = 0: 21
marginal zero modes of 42, h > 0: 1
f = 2.0 V: g - f^2/c = 6.0000e-11 J m^3/C^2
  relaxed 200 nm wave gives 6.0008e-11 J m^3/C^2
  unstable modes static, dynamic = 0, 0
f = 3.5 V: g - f^2/c = -2.2500e-11 J m^3/C^2
  relaxed 200 nm wave gives -2.2476e-11 J m^3/C^2
  unstable modes static, dynamic = 20, 20
Results for f = 3.5 V:
h = 0, T-T0 = 1 K: longest unstable wave 28.0 nm
h = 0, T-T0 = 0.01 K: longest unstable wave 280.4 nm
onset inverse susceptibility a* = 5.7028e+06 J m/C^2
onset temperature above T0 = 5.05 K
modulation wavenumber k* = 0.7307 1/nm
modulation period = 8.60 nm
strain amplitude for 1 uC/cm^2 = 2.311e-04
Neglected effects, rough inputs:
cell length = 0.4 nm, w = g*cell^2 = 1.60e-29 J m^5/C^2
onset above T0 with w/2 P''^2 = 2.86 K
|b| = 5.0e+08 J m^5/C^4, gamma = 5.0e+09 J m^9/C^6
first-order transition to uniform P above T0 = 8.30 K
electrostriction q = 1.0e+10 J m/C^2, strain 1e-04
shift by that normal strain = 1.77 K
temperature of fluctuation estimate = 300 K
fluctuation shift, modes below k*, f and bound charge left out = 2.04 K
background permittivity = 7 (relative)
longitudinal depolarizing stiffness = 1.613e+10 J m/C^2
longitudinal threshold at a = 0 = 21.1 V
finished without a failed check
```
